# Condensation and delta summation of a slowly convergent Bessel-Hankel product series: verification in Python

```python
# Result under test: the slowly convergent positive series
#     S = sum_{l>=0} (2l+1) g_l(p) g_l(q),   g_l(p) = -j_l(i p x) h_l^(1)(i p y),   x < y,
# equals {E1[(p+q)(y-x)] - E1[(p+q)(x+y)]} / (2 p q x y), and is summed in double precision
# from a few hundred terms by Van Wijngaarden condensation (positive -> alternating series)
# followed by Weniger's delta transformation.
# Symbols: p, q   decay constants of the photon-like and electron-like kernels (units m_e c/hbar)
#          outer  larger radius y;  gap = y - x  (units: reduced Compton wavelength)
#          condensed term C(m) = sum_k 2^k b(2^k m), where b(n) is the series term with l = n-1
import math
from fractions import Fraction
from itertools import accumulate
import numpy as np
from scipy import constants, special


def radial_product(l, decay, outer, gap):
    """g_l(decay) from two sums of positive terms, usable at any l."""
    l = np.atleast_1d(np.asarray(l, dtype=float))
    arg_in, arg_out = decay * (outer - gap), decay * outer
    term, sum_in, s = np.ones_like(l), np.ones_like(l), 0
    while np.any(term > 1e-18 * sum_in):
        s += 1
        term = term * (arg_in**2 / 2) / (s * (2 * l + 2 * s + 1))
        sum_in = sum_in + term
    term, sum_out, r = np.ones_like(l), np.ones_like(l), 0
    while np.any(term > 1e-18 * sum_out):
        term = term * 2 * arg_out * (l - r) / (np.maximum(2 * l - r, 1) * (r + 1))
        sum_out = sum_out + term
        r += 1
    power = np.exp(l * math.log1p(-gap / outer) - arg_out)
    return power * sum_in * sum_out / ((2 * l + 1) * arg_out)


def double_term(l, p, q, outer, gap):
    weight = 2 * np.asarray(l, dtype=float) + 1
    return weight * radial_product(l, p, outer, gap) * radial_product(l, q, outer, gap)


def closed_form(p, q, outer, gap):
    inner = outer - gap
    difference = special.exp1((p + q) * gap) - special.exp1((p + q) * (outer + inner))
    return float(difference / (2 * p * q * inner * outer))


def last_index(outer, gap, factors):
    """Index beyond which (x/y)^(factors*l) is below exp(-45)."""
    return int(45 / (-factors * math.log1p(-gap / outer)))


def condense(term, count, last):
    """C(1)..C(count) from their definition, and the number of distinct terms used."""
    ladders = [[m << k for k in range(64) if m << k <= last] for m in range(1, count + 1)]
    distinct = sorted({n for ladder in ladders for n in ladder})
    value = dict(zip(distinct, term(np.array(distinct) - 1).tolist()))
    condensed = [math.fsum((n // m) * value[n] for n in ladder)
                 for m, ladder in enumerate(ladders, 1)]
    return condensed, len(distinct)


def delta(sums, omegas):
    """Weniger delta value and its error amplification sum|w|/|sum w|."""
    k = len(sums) - 1
    weights = [(-1)**j * math.comb(k, j) * math.prod(range(1 + j, j + k)) / omegas[j]
               for j in range(k + 1)]
    total = sum(weights)
    value = sum(w * s for w, s in zip(weights, sums)) / total
    return value, sum(abs(w) for w in weights) / abs(total)


def delta_of_series(terms, order):
    partial = list(accumulate(terms))
    return delta(partial[:order + 1], terms[1:order + 2])


def alternate(condensed):
    return [(-1)**j * c for j, c in enumerate(condensed)]


# ---------- model parameters ----------
alpha = constants.fine_structure
u = 1.0
p, q = u, math.sqrt(1 + u * u)
outer, gap = 1 / alpha, 0.1
order = 24
print(f"fine-structure constant: {alpha:.10f}")
print(f"outer radius y for Z=1: {outer:.6f} reduced Compton wavelengths")
print(f"gap d = y-x: {gap} reduced Compton wavelengths")
print(f"decay constants p, q: {p:.6f}, {q:.6f} m_e c/hbar")
print(f"ratio x/y: {1 - gap / outer:.8f}")

# ---------- radial products against complex Bessel and Hankel functions ----------
worst = 0.0
for y_test, d_test, orders in ((3.0, 1.0, (0, 1, 2, 5, 9)), (outer, gap, (0, 10, 100, 300))):
    for l in orders:
        z_in, z_out = 1j * p * (y_test - d_test), 1j * p * y_test
        j_l = np.sqrt(np.pi / (2 * z_in)) * special.jv(l + 0.5, z_in)
        h_l = np.sqrt(np.pi / (2 * z_out)) * special.hankel1(l + 0.5, z_out)
        ours = radial_product(l, p, y_test, d_test)[0]
        worst = max(worst, abs(-j_l * h_l / ours - 1))
assert worst < 1e-10
print(f"radial product vs Bessel-Hankel, worst relative error: {worst:.1e}")

# ---------- addition theorem: Legendre projection of the Yukawa kernel ----------
nodes, node_weights = np.polynomial.legendre.leggauss(200)
y_test, d_test, decay_test = 3.0, 1.0, 1.3
x_test = y_test - d_test
distance = np.sqrt(x_test**2 + y_test**2 - 2 * x_test * y_test * nodes)
kernel = np.exp(-decay_test * distance) / (decay_test * distance)
worst = 0.0
for l in range(13):
    projected = 0.5 * np.sum(node_weights * kernel * special.eval_legendre(l, nodes))
    worst = max(worst, abs(projected / radial_product(l, decay_test, y_test, d_test)[0] - 1))
assert worst < 1e-9
print(f"radial product vs angular quadrature, worst relative error: {worst:.1e}")

# ---------- direct summation, closed form, and growth of the work at low Z ----------
target = 1e-10
needed = {}
for Z in (1, 10):
    radius = 1 / (Z * alpha)
    terms = double_term(np.arange(int(30 * radius / gap)), p, q, radius, gap)
    exact = closed_form(p, q, radius, gap)
    direct = math.fsum(terms)
    assert abs(direct / exact - 1) < 1e-11
    needed[Z] = int(np.argmax(np.abs(np.cumsum(terms) / exact - 1) < target)) + 1
    if Z == 1:
        direct_terms, S = terms, exact
        print(f"closed form S (Z=1): {S:.14e} (dimensionless)")
        print(f"direct sum of {len(terms)} terms: {direct:.14e} (dimensionless)")
        print(f"direct sum, relative error: {abs(direct / S - 1):.1e}")
        print(f"largest term at l = {int(np.argmax(terms))}")
    print(f"direct terms for relative error {target:.0e}, Z={Z}: {needed[Z]}")
ratio = needed[1] / needed[10]
assert abs(ratio / 10 - 1) < 0.05
print(f"ratio of these counts, Z=1 to Z=10: {ratio:.3f}")

# ---------- condensation: finite identity and bound on its remainder ----------
last = last_index(outer, gap, 2)


def example_term(l):
    return double_term(l, p, q, outer, gap)


half = 300
long_condensed, _ = condense(example_term, 2 * half, last)
left = math.fsum(alternate(long_condensed))
remainder = math.fsum(long_condensed[half:])
right = math.fsum(direct_terms[:half]) + remainder
tail = math.fsum(direct_terms[half:])
assert abs(left / right - 1) < 1e-11
assert np.all(np.diff(direct_terms[half:]) < 0)
assert 0 < remainder < tail
print(f"condensation identity at N={half}, relative mismatch: {abs(left / right - 1):.1e}")
print(f"its remainder / S: {remainder / S:.6f}, bound (tail) / S: {tail / S:.6f}")

# ---------- delta transformation: exact on its model sequence ----------
limit = Fraction(7, 3)
coefficients = [Fraction(2), Fraction(-1, 2), Fraction(3), Fraction(5, 4), Fraction(-7)]
model_omega = [Fraction((-1)**n, n * n + 2) for n in range(6)]
model_sums = [limit + model_omega[n] * sum(c / math.prod(range(1 + n, 1 + n + j))
              for j, c in enumerate(coefficients)) for n in range(6)]
assert delta(model_sums, model_omega)[0] == limit
assert delta(model_sums[:5], model_omega[:5])[0] != limit

# ---------- combined transformation on the example ----------
condensed, used = condense(example_term, order + 2, last)
series = alternate(condensed)
for m in (1, 2, 3, order + 2):
    scaled = m * condensed[m - 1] * math.log(2) / S
    print(f"condensed term C({m}): {condensed[m - 1]:.8e}, m C(m) ln2 / S: {scaled:.7f}")
assert abs(condensed[0] * math.log(2) / S - 1) < 1e-3
for k in (2, 4, 8, 12, 16, 20, order):
    value, amplification = delta_of_series(series, k)
    print(f"delta order {k}: {value:.14e}, relative error {abs(value / S - 1):.1e}")
assert abs(value / S - 1) < 1e-10
assert abs(amplification - 1) < 1e-12
print(f"distinct Bessel-Hankel terms used at order {order}: {used}")
print(f"largest l + 1 allowed in condensed terms: {last}")
print(f"error amplification after condensation: {amplification:.6f}")

# ---------- each half of the method alone ----------
plain = math.fsum(series[:order + 1])
omitted_share = (S - plain) / series[order + 1]
assert abs(plain / S - 1) > 1e-3 and abs(omitted_share - 0.5) < 0.02
print(f"condensation alone, {order + 1} terms, relative error: {abs(plain / S - 1):.2e}")
print(f"its remainder / first omitted term: {omitted_share:.5f}")
alone, amplification_alone = delta_of_series(direct_terms[:order + 2].tolist(), order)
assert abs(alone / S - 1) > 1e-3 and amplification_alone > 1e6
print(f"delta alone, order {order}, relative error: {abs(alone / S - 1):.2e}")
print(f"error amplification of delta alone (double precision): {amplification_alone:.1e}")

# ---------- smaller gaps: same order, slowly growing number of terms ----------
counts = []
for small_gap in (0.1, 0.01, 0.001):
    condensed, used = condense(lambda l: double_term(l, p, q, outer, small_gap),
                               order + 2, last_index(outer, small_gap, 2))
    value, _ = delta_of_series(alternate(condensed), order)
    exact = closed_form(p, q, outer, small_gap)
    assert abs(value / exact - 1) < 1e-10
    counts.append(used)
    print(f"gap {small_gap}: S = {value:.12e}, terms {used}, "
          f"relative error {abs(value / exact - 1):.1e}")
assert counts[-1] < 2 * counts[0]

# ---------- single Bessel-Hankel product series ----------
condensed, used = condense(lambda l: (2 * l + 1) * radial_product(l, p, outer, gap),
                           order + 2, last_index(outer, gap, 1))
value, _ = delta_of_series(alternate(condensed), order)
exact = math.exp(-p * gap) / (p * gap)
assert abs(value / exact - 1) < 1e-10
print(f"single-product series, closed form: {exact:.12f} (dimensionless)")
print(f"single-product series, order {order}: {value:.12f}, terms {used}")
print(f"single-product series, relative error: {abs(value / exact - 1):.1e}")

print("done: every assertion held")
```

It prints:

```
fine-structure constant: 0.0072973526
outer radius y for Z=1: 137.035999 reduced Compton wavelengths
gap d = y-x: 0.1 reduced Compton wavelengths
decay constants p, q: 1.000000, 1.414214 m_e c/hbar
ratio x/y: 0.99927026
radial product vs Bessel-Hankel, worst relative error: 7.6e-14
radial product vs angular quadrature, worst relative error: 9.4e-12
closed form S (Z=1): 2.01898405743336e-05 (dimensionless)
direct sum of 41110 terms: 2.01898405743337e-05 (dimensionless)
direct sum, relative error: 5.8e-15
largest term at l = 141
direct terms for relative error 1e-10, Z=1: 13642
direct terms for relative error 1e-10, Z=10: 1360
ratio of these counts, Z=1 to Z=10: 10.031
condensation identity at N=300, relative mismatch: 0.0e+00
its remainder / S: 0.520298, bound (tail) / S: 0.520742
condensed term C(1): 2.91277315e-05, m C(m) ln2 / S: 0.9999982
condensed term C(2): 1.45637263e-05, m C(m) ln2 / S: 0.9999887
condensed term C(3): 9.70894612e-06, m C(m) ln2 / S: 0.9999676
condensed term C(26): 1.11576658e-06, m C(m) ln2 / S: 0.9959540
delta order 2: 2.01653982464987e-05, relative error 1.2e-03
delta order 4: 2.01898716082419e-05, relative error 1.5e-06
delta order 8: 2.01898405328907e-05, relative error 2.1e-09
delta order 12: 2.01898405742005e-05, relative error 6.6e-12
delta order 16: 2.01898405743337e-05, relative error 3.3e-15
delta order 20: 2.01898405743337e-05, relative error 6.9e-15
delta order 24: 2.01898405743337e-05, relative error 5.8e-15
distinct Bessel-Hankel terms used at order 24: 158
largest l + 1 allowed in condensed terms: 30821
error amplification after condensation: 1.000000
condensation alone, 25 terms, relative error: 2.82e-02
its remainder / first omitted term: 0.50969
delta alone, order 24, relative error: 1.00e+00
error amplification of delta alone (double precision): 3.5e+15
gap 0.1: S = 2.018984057433e-05, terms 158, relative error 5.8e-15
gap 0.01: S = 5.969745526912e-05, terms 200, relative error 1.6e-15
gap 0.001: S = 1.026386962804e-04, terms 244, relative error 2.0e-15
single-product series, closed form: 9.048374180360 (dimensionless)
single-product series, order 24: 9.048374180360, terms 171
single-product series, relative error: 5.6e-16
done: every assertion held
```
